# Wavelength scaling of inverse-bremsstrahlung absorption in a laser-produced plasma: a numerical check

```python
"""
Result under test: the inverse-bremsstrahlung intensity absorption length
    ell = c sqrt(1-f) / (f nu),
    nu = (4 sqrt(2 pi)/3) Z n k^2 L / (sqrt(m) T^1.5),  k = e^2/(4 pi eps0),
scales as wavelength squared at fixed f = n/n_c, T, Z and L.
n: electron density, n_c: critical density, T: electron temperature (energy),
Z: ion charge, L: Coulomb logarithm, m: electron mass.
SI units inside; printed units are stated on each line.
The reference is a kinetic conductivity with a speed-dependent collision rate.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.special import gamma, k0, k1

c, e, m, eps0, hbar = sc.c, sc.e, sc.m_e, sc.epsilon_0, sc.hbar
k = e**2 / (4 * np.pi * eps0)
lam_short, lam_long = 1.064e-6, 10.6e-6
T_eV, Z, L_fixed, f = 30.0, 10.0, 3.0, 0.1
T = T_eV * e
v_t = np.sqrt(T / m)
layer = 100e-6


def omega(lam):
    return 2 * np.pi * c / lam


def critical_density(lam):
    return eps0 * m * omega(lam)**2 / e**2


def nu_formula(n, L):
    return 4*np.sqrt(2*np.pi)/3 * Z*n*k**2*L / (np.sqrt(m)*T**1.5)


def length_formula(lam, n, L):
    fraction = n / critical_density(lam)
    return c*np.sqrt(1-fraction) / (fraction*nu_formula(n, L))


# Speed grid in units of v_t, logarithmic so that slow electrons are resolved
s = np.linspace(-14, np.log(14), 40001)
x = np.exp(s)
weight = 4*np.pi/3 * (2*np.pi)**-1.5 * x**4 * np.exp(-x**2/2)


def response(a):
    """omega * average of 1/(nu(v) - i omega), a = nu(v_t)/omega."""
    return trapezoid(weight * x**3 / (a - 1j*x**3) * x, s)


def thermal_rate(n, L):
    return 4*np.pi*Z*n*k**2*L / (m**2*v_t**3)


def length_kinetic(lam, n, L):
    w = omega(lam)
    sigma = n*e**2/(m*w) * response(thermal_rate(n, L)/w)
    index = np.sqrt(1 + 1j*sigma/(eps0*w))
    coefficient = 2*w/c*index.imag
    joule = sigma.real/(eps0*c*index.real)
    assert abs(joule/coefficient - 1) < 1e-7
    return 1/coefficient


# Coulomb deflection from integrated trajectories, with b0 = 1
def coulomb_force(t, y):
    r3 = (y[0]**2 + y[1]**2)**1.5
    return [y[2], y[3], -y[0]/r3, -y[1]/r3]


R = 4000.0
for b in (0.7, 2.0, 5.0):
    start = [-R, b, np.sqrt(1 + 2/R), 0.0]
    end = solve_ivp(coulomb_force, (0, 2*R), start, method="DOP853",
                    rtol=1e-10, atol=1e-11).y[:, -1]
    cosine = end[2]/np.hypot(end[2], end[3])
    # finite starting distance leaves an error of order 1/R
    assert abs(cosine - np.cos(2*np.arctan(1/b))) < 3e-3

# Momentum-transfer cross-section, in units of b0 squared
b_top = np.exp(L_fixed)
cross = quad(lambda b: 2*np.pi*b*(1-np.cos(2*np.arctan(1/b))),
             0, b_top, epsabs=1e-10, limit=200)[0]
assert abs(cross/(2*np.pi*np.log(1+b_top**2)) - 1) < 1e-7
assert abs(cross/(4*np.pi*L_fixed) - 1) < 2e-3

# Mean absorbed power of a damped driven electron, by time integration
damping = 0.2


def driven(t, y):
    return [-damping*y[0] + np.cos(t), y[0]*np.cos(t)]


t1, t2 = 40*np.pi, 50*np.pi
run = solve_ivp(driven, (0, t2), [0, 0], t_eval=[t1, t2],
                method="DOP853", rtol=1e-9, atol=1e-11)
power = (run.y[1, 1]-run.y[1, 0])/(t2-t1)
assert abs(power/(damping/(2*(1+damping**2))) - 1) < 1e-5

# Absorption law and wavelength scaling in the weak-collision limit
n_short = f*critical_density(lam_short)
n_long = f*critical_density(lam_long)
L_weak = L_fixed*1e-5
for lam, n in ((lam_short, n_short), (lam_long, n_long),
               (lam_short, n_long), (lam_long, 9*n_long)):
    assert abs(length_kinetic(lam, n, L_weak)
               / length_formula(lam, n, L_weak) - 1) < 1e-3
ratio_weak = (length_kinetic(lam_long, n_long, L_weak)
              / length_kinetic(lam_short, n_short, L_weak))
square = (lam_long/lam_short)**2
assert abs(ratio_weak/square - 1) < 1e-3

# Leading correction from slow electrons
a_test = 1e-4
weak_response = a_test*4*np.pi/3*(2*np.pi)**-1.5
deficit = 1 - response(a_test).real/weak_response
assert abs(deficit/(np.pi/(3*np.sqrt(3))*a_test**(2/3)) - 1) < 5e-3

# Frequency cutoff of distant impacts
for y in (0.3, 1.0, 2.0):
    across = 2*quad(lambda q: (1+q*q)**-1.5, 0, np.inf,
                    weight="cos", wvar=y)[0]
    along = 2*quad(lambda q: q*(1+q*q)**-1.5, 0, np.inf,
                   weight="sin", wvar=y)[0]
    assert abs(across - 2*y*k1(y)) < 1e-6
    assert abs(along - 2*y*k0(y)) < 1e-6
x_min = 0.01
impact_log = quad(lambda y: y*(k0(y)**2+k1(y)**2), x_min, 40,
                  points=[0.05, 0.3, 2], limit=300)[0]
assert abs(impact_log - x_min*k0(x_min)*k1(x_min)) < 1e-6
assert abs(impact_log - np.log(2*np.exp(-np.euler_gamma)/x_min)) < 2e-3

# Self-similar distribution under strong inverse-bremsstrahlung heating
v, t, C = sp.symbols("v t C", positive=True)
hot = t**sp.Rational(-3, 5)*sp.exp(-v**5/(25*C*t))
residual = sp.diff(hot, t) - sp.diff(C/v*sp.diff(hot, v), v)/v**2
assert sp.simplify(residual/hot) == 0


def central_value(power_index):
    """f(0) <v^2>^1.5 for exp(-v^power_index), normalised to one."""
    norm = quad(lambda q: q**2*np.exp(-q**power_index), 0, 10)[0]
    energy = quad(lambda q: q**4*np.exp(-q**power_index), 0, 10)[0]/norm
    return energy**1.5/(4*np.pi*norm)


hot_factor = central_value(5)/central_value(2)


def central_gamma(p):
    g3, g5 = gamma(3/p)/p, gamma(5/p)/p
    return (g5/g3)**1.5/(4*np.pi*g3)


assert abs(hot_factor/(central_gamma(5)/central_gamma(2)) - 1) < 1e-7


# Physical logarithm: smaller of Debye length and v/omega, over b0
def cutoffs(lam, n):
    speed = np.sqrt(3*T/m)
    return (Z*k/(m*speed**2), np.sqrt(eps0*T/(n*e**2)), speed/omega(lam))


def physical_log(lam, n):
    b0, debye, dynamic = cutoffs(lam, n)
    return np.log(min(debye, dynamic)/b0)


print(f"Electron temperature: {T_eV:.0f} eV; ion charge: {Z:.0f}")
print(f"Fixed Coulomb logarithm: {L_fixed:.1f}; n/n_c: {f:.1f}")
print(f"Wavelength ratio: {lam_long/lam_short:.4f}; squared: {square:.2f}")
print(f"Kinetic length ratio, weak-collision limit: {ratio_weak:.2f}")
ells, kins, logs, full = [], [], [], []
for lam, n, intensity in ((lam_short, n_short, 1e15),
                         (lam_long, n_long, 1e14)):
    w = omega(lam)
    nu = nu_formula(n, L_fixed)
    ell = length_formula(lam, n, L_fixed)
    kin = length_kinetic(lam, n, L_fixed)
    log = physical_log(lam, n)
    b0, debye, dynamic = cutoffs(lam, n)
    ells.append(ell)
    kins.append(kin)
    logs.append(log)
    full.append(length_kinetic(lam, n, log))
    v_osc = e*np.sqrt(2*intensity/(eps0*c))/(m*w)
    fermi = hbar**2*(3*np.pi**2*n)**(2/3)/(2*m)
    ion_radius = (3*Z/(4*np.pi*n))**(1/3)
    print(f"--- wavelength {lam*1e6:.3f} um ---")
    print(f"Critical density: {critical_density(lam)/1e6:.3e} cm^-3")
    print(f"Electron density: {n/1e6:.3e} cm^-3")
    print(f"Angular frequency: {w:.3e} s^-1")
    print(f"Collision frequency: {nu:.3e} s^-1; nu/omega: {nu/w:.4f}")
    print(f"Absorption length, formula: {ell*1e6:.1f} um")
    print(f"Absorbed in {layer*1e6:.0f} um: {100*(1-np.exp(-layer/ell)):.2f} %")
    print(f"a = nu(v_t)/omega: {thermal_rate(n, L_fixed)/w:.4f}")
    print(f"Absorption length, kinetic: {kin*1e6:.1f} um")
    print(f"b0: {b0*1e9:.3f} nm; Debye: {debye*1e9:.2f} nm; "
          f"v/omega: {dynamic*1e9:.2f} nm")
    print(f"Physical Coulomb logarithm: {log:.2f}")
    print(f"Kinetic length with that logarithm: {full[-1]*1e6:.1f} um")
    print(f"Photon energy/T: {hbar*w/T:.4f}; Fermi energy/T: {fermi/T:.1e}")
    print(f"Ion coupling if T_i = T_e: {Z**2*k/(ion_radius*T):.2f}")
    print(f"Intensity: {intensity/1e4:.0e} W/cm^2; "
          f"Z(v_osc/v_t)^2: {Z*(v_osc/v_t)**2:.4f}")

print("--- comparisons, 10.6 um over 1.064 um ---")
print(f"Length ratio, formula: {ells[1]/ells[0]:.2f}")
print(f"Length ratio, kinetic, fixed logarithm: {kins[1]/kins[0]:.1f}")
print(f"Length ratio, formula, physical logarithms: "
      f"{square*logs[0]/logs[1]:.1f}")
print(f"Length ratio, kinetic, physical logarithms: {full[1]/full[0]:.1f}")
same_short = length_formula(lam_short, n_long, L_fixed)
print(f"Same density {n_long/1e6:.3e} cm^-3, 1.064 um: "
      f"{same_short*1e3:.1f} mm")
print(f"Same density, length ratio: {ells[1]/same_short:.5f}")
near = 0.9*critical_density(lam_long)
print(f"10.6 um at n/n_c = 0.9, formula: "
      f"{length_formula(lam_long, near, L_fixed)*1e6:.1f} um")
print(f"10.6 um at n/n_c = 0.9, kinetic: "
      f"{length_kinetic(lam_long, near, L_fixed)*1e6:.1f} um")
print(f"Absorption factor for fully distorted electrons: {hot_factor:.3f}")
print("PASS")
```

Running it gives:

```
Electron temperature: 30 eV; ion charge: 10
Fixed Coulomb logarithm: 3.0; n/n_c: 0.1
Wavelength ratio: 9.9624; squared: 99.25
Kinetic length ratio, weak-collision limit: 99.24
--- wavelength 1.064 um ---
Critical density: 9.848e+20 cm^-3
Electron density: 9.848e+19 cm^-3
Angular frequency: 1.770e+15 s^-1
Collision frequency: 5.225e+13 s^-1; nu/omega: 0.0295
Absorption length, formula: 54.4 um
Absorbed in 100 um: 84.07 %
a = nu(v_t)/omega: 0.1110
Absorption length, kinetic: 62.3 um
b0: 0.160 nm; Debye: 4.10 nm; v/omega: 2.25 nm
Physical Coulomb logarithm: 2.64
Kinetic length with that logarithm: 70.0 um
Photon energy/T: 0.0388; Fermi energy/T: 2.6e-03
Ion coupling if T_i = T_e: 1.66
Intensity: 1e+11 W/cm^2; Z(v_osc/v_t)^2: 0.0141
--- wavelength 10.600 um ---
Critical density: 9.922e+18 cm^-3
Electron density: 9.922e+17 cm^-3
Angular frequency: 1.777e+14 s^-1
Collision frequency: 5.265e+11 s^-1; nu/omega: 0.0030
Absorption length, formula: 5402.0 um
Absorbed in 100 um: 1.83 %
a = nu(v_t)/omega: 0.0111
Absorption length, kinetic: 5565.9 um
b0: 0.160 nm; Debye: 40.88 nm; v/omega: 22.39 nm
Physical Coulomb logarithm: 4.94
Kinetic length with that logarithm: 3418.9 um
Photon energy/T: 0.0039; Fermi energy/T: 1.2e-04
Ion coupling if T_i = T_e: 0.36
Intensity: 1e+10 W/cm^2; Z(v_osc/v_t)^2: 0.1399
--- comparisons, 10.6 um over 1.064 um ---
Length ratio, formula: 99.25
Length ratio, kinetic, fixed logarithm: 89.4
Length ratio, formula, physical logarithms: 53.1
Length ratio, kinetic, physical logarithms: 48.9
Same density 9.922e+17 cm^-3, 1.064 um: 564.9 mm
Same density, length ratio: 0.00956
10.6 um at n/n_c = 0.9, formula: 22.2 um
10.6 um at n/n_c = 0.9, kinetic: 25.7 um
Absorption factor for fully distorted electrons: 0.446
PASS
```
